Dear colleague,

The surface tension of a planar liquid-vapour interface follows from its density profile and the direct correlation function, and one angular factor decides whether the number is right. Below is a derivation that loses this factor, then its repair, worked out for a Lennard-Jones model of tetrafluoromethane with one spherical site per molecule.

CONVENTIONS AND MODEL

ρ(z) is the number density across the interface, ρ' its derivative, k Boltzmann's constant and T the temperature. R is the separation of two points parallel to the interface, and r = √(R² + (z₁ − z₂)²) their full distance. The direct correlation function c is −1/(kT) times the second functional derivative of the excess free energy, so attraction makes c positive. The influence parameter m is defined by a free-energy density (m/2)(∇ρ)², which for a planar interface in equilibrium gives γ = m ∫ρ'² dz when m is constant.

The Lennard-Jones potential has depth ε and diameter σ, with its minimum at b = 2^(1/6) σ. The attraction u_att is −ε for r < b and the full potential, ε[(b/r)¹² − 2(b/r)⁶], for r ≥ b. The random-phase approximation is taken with a local repulsive reference:

c = (local term proportional to δ(r₁ − r₂)) − u_att(r)/(kT)

The local term sits at R = 0 and drops out of every integral weighted with R² or r².

WRONG ATTEMPT (the result of this section is false)

(W1) Start from the Triezenberg-Zwanzig formula:

γ = (kT/4) ∫dz₁ ∫dz₂ ρ'(z₁) ρ'(z₂) ∫d²R R² c(R; z₁, z₂)

(W2) Let the profile vary slowly over the range of c. Then ρ'(z₂) ≈ ρ'(z₁), and d²R dz₂ combines into d³r:

γ ≈ (kT/4) ∫dz ρ'(z)² ∫d³r R² c(r)

(W3) Since c depends on r alone, write the weight in terms of r as well:

γ ≈ (kT/4) ∫dz ρ'(z)² ∫d³r r² c(r)

(W4) Read off the influence parameter:

m_wrong = (kT/4) ∫r² c(r) d³r = −(1/4) ∫r² u_att(r) d³r

For the model potential this becomes m_wrong = (72π/35) ε b⁵. This value is wrong.

THE SYMPTOM

The same m must govern a weak density wave in the uniform fluid. Take δρ = A cos(qz). To second order in A, the attraction contributes (A²/4) û(q) per volume, where

û(q) = ∫u_att(r) [sin(qr)/(qr)] d³r

For small x, sin(x)/x = 1 − x²/6 + …, so the term in q² is −(A²q²/24) ∫r² u_att d³r. This coefficient exists because r² u_att is integrable over space. The local reference term adds nothing that depends on q.

The gradient term (m/2)(∇ρ)² averages to mA²q²/4. Equating the two gives

m = −(1/6) ∫r² u_att(r) d³r

The prefactor is 1/6, whereas (W4) has 1/4. One functional cannot have two stiffnesses, so the attempt contains an error of a factor 3/2.

THE FAULTY LINE

It is (W3). That c depends on r alone does not turn R² into r². The weight R² = x² + y² contains two of the three Cartesian components, while r² contains all three. The substitution adds the z² moment, which the formula does not contain.

THE MENDED DERIVATION

Lines (W1) and (W2) stand. For a spherically symmetric c the three Cartesian moments are equal:

∫x² c d³r = ∫y² c d³r = ∫z² c d³r = (1/3) ∫r² c d³r

Hence ∫R² c d³r = (2/3) ∫r² c d³r. The same factor is the average of sin²θ over the sphere, with R = r sin θ. Line (W3) becomes

γ ≈ (kT/6) ∫dz ρ'(z)² ∫d³r r² c(r)

and therefore

m = (kT/6) ∫r² c(r) d³r = −(1/6) ∫r² u_att(r) d³r

in agreement with the density wave. In this approximation m depends on neither density nor temperature, because the factor kT cancels and u_att is fixed.

For the model potential, the core r < b and the tail r ≥ b give

−∫r² u_att d³r = 4πε b⁵ (1/5 + 13/7) = (288π/35) ε b⁵

m = (48π/35) ε b⁵

SIZE OF THE ERROR

The assumed model parameters are ε = 13 meV and σ = 0.47 nm. They give

m = 2.29 meV nm⁵ (mended)
m_wrong = 3.43 meV nm⁵ (wrong)

For the interface, assume the profile ρ(z) = ρ_mid − (Δρ/2) tanh(z/w), where ρ_mid is the mean of the two bulk densities, Δρ = 3 nm⁻³ their difference and w = 2.5 nm. Then ∫ρ'² dz = Δρ²/(3w), and

γ = m Δρ²/(3w) = 4.40 × 10⁻⁴ J/m² (mended)
γ_wrong = 6.60 × 10⁻⁴ J/m² (wrong)

With the profile held fixed, the slip thus raises the tension by 50 percent.

The double integral (W1) can also be evaluated for this profile without assuming slow variation. Put s = z₂ − z₁ and x = |s|/b. The integral of −R² u_att over the plane is

K(s) = 2πε b⁴ [(1 − x²)²/4 + 7/8 − 2x²/5] for x < 1
K(s) = πε b⁴ [x⁻² − x⁻⁸/20] for x ≥ 1

and γ = (1/4) ∫ds K(s) ∫dz ρ'(z) ρ'(z + s). The result is 4.05 × 10⁻⁴ J/m². It lies 8.1 percent below the mended gradient value, which is the cost of the slow-variation step for this profile. The wrong value exceeds it by 63 percent.

The error changes if you let square-gradient theory predict the profile instead of supplying it. Let ω(ρ) be the excess grand potential per volume of uniform fluid over the two coexisting phases. Minimisation gives (m/2)ρ'² = ω(ρ), hence

γ = ∫√(2m ω(ρ)) dρ

with the integral running from the vapour to the liquid density. For given ω(ρ) the tension scales as √m, and so does the width, since |dz/dρ| = √(m/(2ω)). The slip then raises both by a factor √(3/2), that is by 22.5 percent. So when you compare a tension with this theory, first settle whether the profile was supplied or predicted: the same slip in m enters γ linearly in the first case and as a square root in the second.

Yours,
L.